# Fitting ternary diffusion profiles with a mobility that keeps eigenvalues positive: test program

```python
"""
Result under test: for a ternary alloy the interdiffusion matrix D = M H has
real positive eigenvalues at EVERY point visited by a fit, when
  H = Hessian of the molar free energy over RT (known, positive definite),
  M = m0 L L^T, L = [[exp(a), 0], [b, exp(c)]]  (mobility times RT, um^2/s).
Components: 1 = Al, 2 = Cr, 3 = Ni (dependent).  theta = (a, b, c).
Lengths in um, times in s, compositions in mole fraction.
All material parameters are round, rough values for Ni-rich fcc Ni-Cr-Al.
"""
import numpy as np
from scipy import constants, optimize, special
from scipy.interpolate import CubicSpline

rng = np.random.default_rng(12345)
T = 1473.0
RT = constants.R * T
TIME = 48 * constants.hour
W12, W13, W23 = -20e3, -100e3, 0.0       # regular-solution energies, J/mol
TRACER = np.array([0.02, 0.01, 0.005])   # tracer diffusivities, um^2/s
MEAN = np.array([0.08, 0.10])
COUPLES = [np.array([0.04, 0.0]), np.array([0.0, 0.04])]
SIGMA = 0.001
M0 = 0.001
Z = np.arange(-400.0, 401.0, 10.0)


def hessian_parts(x1, x2, w13=W13):
    x3 = 1 - x1 - x2
    return (1 / x1 + 1 / x3 - 2 * w13 / RT,
            1 / x3 + (W12 - w13 - W23) / RT,
            1 / x2 + 1 / x3 - 2 * W23 / RT)


def mobility_parts(x1, x2):
    w1, w2 = x1 * TRACER[0], x2 * TRACER[1]
    w3 = (1 - x1 - x2) * TRACER[2]
    return ((1 - x1)**2 * w1 + x1**2 * (w2 + w3),
            -(1 - x1) * x2 * w1 - x1 * (1 - x2) * w2 + x1 * x2 * w3,
            (1 - x2)**2 * w2 + x2**2 * (w1 + w3))


def symmetric(parts):
    return np.array([[parts[0], parts[1]], [parts[1], parts[2]]])


def mobility(theta):
    """Mobility matrix and its derivatives with respect to a, b, c."""
    a, b, c = theta
    L = np.array([[np.exp(a), 0.0], [b, np.exp(c)]])
    dLs = [np.array([[np.exp(a), 0.0], [0.0, 0.0]]),
           np.array([[0.0, 0.0], [1.0, 0.0]]),
           np.array([[0.0, 0.0], [0.0, np.exp(c)]])]
    return M0 * L @ L.T, [M0 * (dL @ L.T + L @ dL.T) for dL in dLs]


def theta_from_mobility(M):
    L = np.linalg.cholesky(M / M0)
    return np.array([np.log(L[0, 0]), L[1, 0], np.log(L[1, 1])])


def model(theta, H, z=Z, steps=COUPLES):
    """Deviation from mean composition, and sensitivities, via symmetric S."""
    M, dMs = mobility(theta)
    w, U = np.linalg.eigh(H)
    root, inverse_root = (U * np.sqrt(w)) @ U.T, (U / np.sqrt(w)) @ U.T
    lam, Q = np.linalg.eigh(root @ M @ root)
    A, B = inverse_root @ Q, Q.T @ root

    def slope(value):
        u = z / (2 * np.sqrt(value * TIME))
        return -u * np.exp(-u**2) / (value * np.sqrt(np.pi))

    f = special.erf(z[:, None] / (2 * np.sqrt(lam * TIME)))
    divided = np.empty((len(z), 2, 2))
    divided[:, 0, 0], divided[:, 1, 1] = slope(lam[0]), slope(lam[1])
    if lam[1] - lam[0] > 1e-5 * lam[1]:
        off = (f[:, 1] - f[:, 0]) / (lam[1] - lam[0])
    else:
        off = slope(lam.mean())
    divided[:, 0, 1] = divided[:, 1, 0] = off
    kernels = [B @ dM @ B.T for dM in dMs]
    profile, jac = [], []
    for d in steps:
        v = B @ d
        profile.append((0.5 * (f * v) @ A.T).ravel())
        jac.append(np.stack([(0.5 * ((divided * K) @ v) @ A.T).ravel()
                             for K in kernels], axis=1))
    return np.concatenate(profile), np.concatenate(jac)


def profile_from_D(D, z=Z, steps=COUPLES):
    """Same profile from a general (unsymmetric, complex) eigensolver."""
    lam, V = np.linalg.eig(np.asarray(D).astype(complex))
    f = special.erf(z[:, None] / (2 * np.sqrt(lam * TIME)))
    return np.concatenate([(0.5 * (f * np.linalg.solve(V, d)) @ V.T).real.ravel()
                           for d in steps])


def fit(data, H, start):
    """Levenberg-Marquardt on theta; returns theta, chi2, visited, refused."""
    theta = np.array(start, float)
    p, J = model(theta, H)
    r, J = (data - p) / SIGMA, J / SIGMA
    cost, damping, refused = r @ r, 1e-3, 0
    visited = [(theta.copy(), cost, True)]
    for _ in range(200):
        N = J.T @ J
        step = np.linalg.solve(N + damping * np.diag(np.diag(N)), J.T @ r)
        step *= min(1.0, 1.0 / max(np.abs(step).max(), 1e-300))
        trial = theta + step
        small = np.abs(step).max() < 1e-8
        det = M0**2 * np.exp(2 * (trial[0] + trial[2])) * np.linalg.det(H)
        if det < 1e-10 * np.trace(mobility(trial)[0] @ H)**2:
            refused += 1
            damping *= 10
            if small:
                break
            continue
        p, J_new = model(trial, H)
        r_new = (data - p) / SIGMA
        new = r_new @ r_new
        visited.append((trial.copy(), new, new < cost))
        if new < cost:
            theta, cost, r, J = trial, new, r_new, J_new / SIGMA
            damping = max(damping / 10, 1e-12)
        else:
            damping *= 10
        if small:
            break
    return theta, cost, visited, refused


def spectrum(theta, H):
    """Eigenvalues of the plain product M H from a general solver."""
    return np.sort(np.linalg.eigvals(mobility(theta)[0] @ H))


def check_visited(visited, H):
    h = np.linalg.eigvalsh(H)
    for theta, _, _ in visited:
        lam = spectrum(theta, H)
        m = np.linalg.eigvalsh(mobility(theta)[0])
        assert np.isrealobj(lam) and lam[0] > 0
        assert lam[0] > m[0] * h[0] * (1 - 1e-4)
        assert lam[1] < m[1] * h[1] * (1 + 1e-4)
    return len(visited)


def simulate(step, dx, varying):
    """Explicit finite volumes; varying=True uses M(x) H(x) at each face."""
    n = int(round(1600 / dx))
    z = (np.arange(n) + 0.5) * dx - 800
    x = MEAN[:, None] + 0.5 * step[:, None] * np.sign(z)
    count = int(np.ceil(TIME / (4 * dx**2)))
    dt = TIME / count
    flux = np.zeros((2, n + 1))
    face = MEAN
    for _ in range(count):
        if varying:
            face = 0.5 * (x[:, 1:] + x[:, :-1])
        h11, h12, h22 = hessian_parts(*face)
        m11, m12, m22 = mobility_parts(*face)
        g = (x[:, 1:] - x[:, :-1]) / dx
        q1, q2 = h11 * g[0] + h12 * g[1], h12 * g[0] + h22 * g[1]
        flux[0, 1:-1] = -(m11 * q1 + m12 * q2)
        flux[1, 1:-1] = -(m12 * q1 + m22 * q2)
        x = x - dt / dx * (flux[:, 1:] - flux[:, :-1])
    return z, (x - MEAN[:, None]).T


H = symmetric(hessian_parts(*MEAN))
M_TRUE = symmetric(mobility_parts(*MEAN))
D_TRUE = M_TRUE @ H
THETA_TRUE = theta_from_mobility(M_TRUE)
LAM_TRUE = spectrum(THETA_TRUE, H)


# Flux law: lattice-frame fluxes from differentiated chemical potentials.
def gibbs(n):
    total = n.sum()
    return (RT * np.sum(n * np.log(n / total))
            + (W12 * n[0] * n[1] + W13 * n[0] * n[2] + W23 * n[1] * n[2]) / total)


def potentials(x):
    return np.array([gibbs(x + 1e-30j * e).imag / 1e-30 for e in np.eye(3)])


x_all = np.append(MEAN, 1 - MEAN.sum())
for gradient in (np.array([1.0, 0.3, -1.3]), np.array([-0.4, 1.0, -0.6])):
    eps = 1e-4
    dmu = (potentials(x_all + eps * gradient)
           - potentials(x_all - eps * gradient)) / (2 * eps)
    lattice = -x_all * TRACER * dmu / RT
    inter = lattice - x_all * lattice.sum()
    assert np.allclose(inter[:2], -D_TRUE @ gradient[:2], rtol=1e-4, atol=1e-7)

# Random matrices: reality, positivity, bounds, and signs for indefinite H.
indefinite = 0
for _ in range(4000):
    th = rng.uniform([-2, -3, -2], [2, 3, 2])
    G = rng.normal(size=(2, 2))
    check_visited([(th, 0, True)], G @ G.T + 0.05 * np.eye(2))
    K = G + G.T
    if np.linalg.det(K) < -0.1:
        lam = spectrum(th, K)
        assert np.isrealobj(lam) and lam[0] < 0 < lam[1]
        indefinite += 1
assert indefinite > 100

# Error-function solution against finite volumes on two grids.
both = COUPLES[0] + COUPLES[1]
grid_error = []
for dx in (8.0, 4.0):
    zc, sim = simulate(both, dx, False)
    exact = model(THETA_TRUE, H, zc, [both])[0]
    grid_error.append(np.abs(sim.ravel() - exact).max())
assert grid_error[1] < 1e-4 and grid_error[0] / grid_error[1] > 3

# Sensitivities against finite differences, also for equal eigenvalues.
theta_equal = theta_from_mobility(0.02 * np.linalg.inv(H))
for th in (THETA_TRUE, theta_equal):
    J = model(th, H)[1]
    for k, e in enumerate(np.eye(3) * 1e-4):
        fd = (profile_from_D(mobility(th + e)[0] @ H)
              - profile_from_D(mobility(th - e)[0] @ H)) / 2e-4
        assert np.abs(fd - J[:, k]).max() < 1e-6 * np.abs(J).max()

# The fit to noisy profiles, from a start with far too large mobility.
clean = profile_from_D(D_TRUE)
data = clean + SIGMA * rng.normal(size=clean.size)
START = np.array([1.0, 0.0, 1.0])
theta_fit, chi2, visited, refused_main = fit(data, H, START)
checked = check_visited(visited, H)
D_fit = mobility(theta_fit)[0] @ H
lam_fit = spectrum(theta_fit, H)
dof = data.size - 3
assert abs(chi2 - dof) < 4 * np.sqrt(2 * dof)


def residual_M(p):
    return (data - profile_from_D(M0 * symmetric(p) @ H)) / SIGMA


def residual_D(p):
    return (data - profile_from_D(0.01 * p.reshape(2, 2))) / SIGMA


p0 = np.array([M_TRUE[0, 0], M_TRUE[0, 1], M_TRUE[1, 1]]) / M0
other = optimize.least_squares(residual_M, 1.1 * p0, method="lm",
                               xtol=1e-12, ftol=1e-12)
D_other = M0 * symmetric(other.x) @ H
assert np.abs(D_other - D_fit).max() < 1e-4 * np.abs(D_fit).max()
free = optimize.least_squares(residual_D, 110 * D_TRUE.ravel(), method="lm",
                              xtol=1e-12, ftol=1e-12)
D_free, chi2_free = 0.01 * free.x.reshape(2, 2), 2 * free.cost
assert -1e-4 < chi2 - chi2_free < 16

# Many starts.
starts = [(a, b, c) for a in (-1, 0.5, 2) for b in (-1, 0, 1) for c in (-1, 0.5, 2)]
same, refused, start_points = 0, refused_main, 0
for s in starts:
    _, cost, seen, no = fit(data, H, s)
    start_points += check_visited(seen, H)
    refused += no
    same += abs(cost - chi2) < 1e-3


# One undamped Gauss-Newton step: free entries of D against theta.
def free_jacobian(D):
    columns = []
    for k in range(4):
        e = np.zeros(4)
        e[k] = 1e-6
        e = e.reshape(2, 2)
        columns.append((profile_from_D(D + e) - profile_from_D(D - e)) / 2e-6)
    return np.stack(columns, axis=1)


D_start = mobility(START)[0] @ H
r0 = data - profile_from_D(D_start)
D_step = D_start + np.linalg.lstsq(free_jacobian(D_start), r0,
                                   rcond=None)[0].reshape(2, 2)
lam_free_step = np.linalg.eigvals(D_step)
assert lam_free_step.real.min() < 0
theta_step = START + np.linalg.lstsq(model(START, H)[1], r0, rcond=None)[0]
lam_theta_step = spectrum(theta_step, H)
assert np.isrealobj(lam_theta_step) and lam_theta_step[0] > 0


# Uncertainty: linear prediction, Monte Carlo, and the free fit.
def entry_errors(theta):
    J = model(theta, H)[1] / SIGMA
    cov = np.linalg.inv(J.T @ J)
    G = np.stack([(dM @ H).ravel() for dM in mobility(theta)[1]], axis=1)
    return np.sqrt(np.diag(G @ cov @ G.T)), np.sqrt(np.diag(cov))


sd_true, sd_theta = entry_errors(THETA_TRUE)
assert np.all(np.abs(theta_fit - THETA_TRUE) < 4.5 * sd_theta)
sd_fit = entry_errors(theta_fit)[0]
JF = free_jacobian(D_TRUE) / SIGMA
sd_free = np.sqrt(np.diag(np.linalg.inv(JF.T @ JF)))
assert np.all(sd_true <= sd_free * (1 + 1e-4))
replicas, mc_points = [], 0
for _ in range(300):
    th, _, seen, _ = fit(clean + SIGMA * rng.normal(size=clean.size), H, THETA_TRUE)
    mc_points += check_visited(seen, H)
    replicas.append((mobility(th)[0] @ H).ravel())
sd_mc = np.std(replicas, axis=0, ddof=1)
assert np.all(np.abs(sd_mc / sd_true - 1) < 0.2)

# Identifiability: one couple along an eigenvector against two couples.
values, vectors = np.linalg.eig(D_TRUE)
along = 0.04 * vectors[:, np.argmax(values)]
sv_one = np.linalg.svd(model(THETA_TRUE, H, Z, [along])[1] / SIGMA, compute_uv=False)
sv_two = np.linalg.svd(model(THETA_TRUE, H)[1] / SIGMA, compute_uv=False)
assert sv_one[2] < 1e-9 * sv_one[0] and sv_one[1] > 1e-4 * sv_one[0]
assert sv_two[2] > 1e-3 * sv_two[0]

# Floating-point limit: positivity is lost to rounding when M is near singular.
theta_bad = np.array([0.0, 1.0, -20.0])
D_bad = mobility(theta_bad)[0] @ H
true_small = (M0**2 * np.exp(2 * (theta_bad[0] + theta_bad[2]))
              * np.linalg.det(H) / np.trace(D_bad))
computed_small = np.linalg.eigvals(D_bad).real.min()
assert abs(computed_small / true_small - 1) > 0.5


# Neglected effects: refits without noise, then direct estimates for furnace
# temperature and molar volume.  The composition-dependence refit also contains
# the finite-volume grid error, which outweighs the physical bias of the slow
# eigenvalue and reverses its sign.
def change(theta, hess=H):
    return 100 * (spectrum(theta, hess) / LAM_TRUE - 1)


curved = []
for d in COUPLES:
    zc, sim = simulate(d, 4.0, True)
    curved.append(CubicSpline(zc, sim)(Z).ravel())
curved = np.concatenate(curved)
th_curved, chi2_curved, seen, _ = fit(curved, H, THETA_TRUE)
check_visited(seen, H)
H_wrong = symmetric(hessian_parts(*MEAN, w13=0.9 * W13))
th_wrong, _, seen, _ = fit(clean, H_wrong, THETA_TRUE)
check_visited(seen, H_wrong)
D_wrong = mobility(th_wrong)[0] @ H_wrong
chi2_wrong = fit(data, H_wrong, THETA_TRUE)[1]
th_shift = fit(model(THETA_TRUE, H, Z - 5.0)[0], H, THETA_TRUE)[0]
nodes, weights = np.polynomial.hermite.hermgauss(9)
blurred = sum(w * model(THETA_TRUE, H, Z + np.sqrt(2) * s)[0]
              for s, w in zip(nodes, weights)) / np.sqrt(np.pi)
th_blur = fit(blurred, H, THETA_TRUE)[0]
Q_ACT, DT = 280e3, 3.0
furnace = 100 * (np.exp(Q_ACT / constants.R * (1 / T - 1 / (T + DT))) - 1)
VOLUME_SLOPE = 0.15
volume = 100 * VOLUME_SLOPE * COUPLES[0][0]


def row(matrix, digits=5):
    return " ".join(f"{v:.{digits}f}" for v in np.ravel(matrix))


print(f"temperature {T:.0f} K, RT {RT/1e3:.3f} kJ/mol, anneal {TIME:.0f} s")
print(f"W(AlCr) W(AlNi) W(CrNi): {W12/1e3:.0f} {W13/1e3:.0f} {W23/1e3:.0f} kJ/mol")
print(f"tracer diffusivities Al Cr Ni: {row(TRACER, 3)} um^2/s")
print(f"mean Al, Cr: {100*MEAN[0]:.0f}, {100*MEAN[1]:.0f} at%; steps 4 at% checked:",
      f"{100*COUPLES[0][0]:.0f}, {100*COUPLES[1][1]:.0f} at%")
print(f"noise {100*SIGMA:.2f} at%, data {data.size}, spacing {Z[1]-Z[0]:.0f} um,",
      f"range +-{Z[-1]:.0f} um, m0 {M0} um^2/s")
print("H (11 12 21 22), dimensionless:", row(H, 3))
print("eigenvalues of H, dimensionless:", row(np.linalg.eigvalsh(H), 3))
print("true M (11 12 21 22), 1e-3 um^2/s:", row(1e3 * M_TRUE, 4))
print("true D (11 12 21 22), um^2/s:", row(D_TRUE))
print("true eigenvalues slow fast, um^2/s:", row(LAM_TRUE))
print("true a b c:", row(THETA_TRUE, 4))
print(f"finite-volume error, 8 and 4 um cells: {100*grid_error[0]:.5f}",
      f"{100*grid_error[1]:.5f} at%")
print("point: a b c | chi2 | slow fast eigenvalue um^2/s | accepted")
for k, (th, cost, ok) in enumerate(visited[:14]):
    print(f"{k:2d}: {row(th, 4)} | {cost:.2f} | {row(spectrum(th, H))} | {bool(ok)}")
print(f"points in main fit: {checked}; degrees of freedom: {dof}")
print("fitted M (11 12 21 22), 1e-3 um^2/s:", row(1e3 * mobility(theta_fit)[0], 4))
print("fitted D (11 12 21 22), um^2/s:", row(D_fit))
print("standard errors of D, um^2/s:", row(sd_fit))
to_cm2 = (constants.micro / constants.centi)**2
print("fitted D, 1e-10 cm^2/s:", row(D_fit * to_cm2 / 1e-10, 3))
print("fitted eigenvalues slow fast, um^2/s:", row(lam_fit))
print("free four-entry D, um^2/s:", row(D_free))
print(f"chi2 constrained {chi2:.2f}, free {chi2_free:.2f},",
      f"with W(AlNi) 10% too weak {chi2_wrong:.2f}")
print("predicted errors at true D, constrained, um^2/s:", row(sd_true, 6))
print("Monte Carlo errors, 300 refits, um^2/s:", row(sd_mc, 6))
print("predicted errors at true D, free fit, um^2/s:", row(sd_free, 6))
print(f"starts reaching the same minimum: {same} of {len(starts)};",
      f"points checked {start_points}; trials refused {refused}")
print(f"points checked in Monte Carlo refits: {mc_points}")
print("undamped step in D entries, eigenvalues um^2/s:",
      " ".join(f"{v:.4f}" for v in lam_free_step))
print("undamped step in a b c, eigenvalues um^2/s:", row(lam_theta_step))
print("singular values, one couple along eigenvector:",
      " ".join(f"{v:.2e}" for v in sv_one))
print("singular values, two couples:", " ".join(f"{v:.2e}" for v in sv_two))
print(f"near-singular M (a b c = {row(theta_bad, 0)}): smallest eigenvalue true",
      f"{true_small:.1e}, computed {computed_small:.1e} um^2/s")
print("NEGLECTED EFFECTS, change of slow and fast eigenvalue in %:")
print(f"composition dependence plus grid error: {row(change(th_curved), 2)}; largest profile change",
      f"{100*np.abs(curved-clean).max():.3f} at%, added chi2 {chi2_curved:.2f}")
print("W(AlNi) 10% too weak:", row(change(th_wrong, H_wrong), 2),
      "; D um^2/s:", row(D_wrong))
print("interface misplaced by 5 um:", row(change(th_shift), 2))
print("probe blur of 1 um standard deviation:", row(change(th_blur), 3))
print(f"furnace {DT:.0f} K too hot, rough {Q_ACT/1e3:.0f} kJ/mol: {furnace:.2f} %")
print(f"molar volume change over Al step, rough slope {VOLUME_SLOPE}: {volume:.2f} %")
print("finished without a failed check")
```

Output:

```
temperature 1473 K, RT 12.247 kJ/mol, anneal 172800 s
W(AlCr) W(AlNi) W(CrNi): -20 -100 0 kJ/mol
tracer diffusivities Al Cr Ni: 0.020 0.010 0.005 um^2/s
mean Al, Cr: 8, 10 at%; steps 4 at% checked: 4, 4 at%
noise 0.10 at%, data 324, spacing 10 um, range +-400 um, m0 0.001 um^2/s
H (11 12 21 22), dimensionless: 30.050 7.752 7.752 11.220
eigenvalues of H, dimensionless: 8.439 32.830
true M (11 12 21 22), 1e-3 um^2/s: 1.3869 -0.1864 -0.1864 0.8670
true D (11 12 21 22), um^2/s: 0.04023 0.00866 0.00112 0.00828
true eigenvalues slow fast, um^2/s: 0.00798 0.04053
true a b c: 0.1635 -0.1583 -0.0860
finite-volume error, 8 and 4 um cells: 0.00251 0.00063 at%
point: a b c | chi2 | slow fast eigenvalue um^2/s | accepted
 0: 1.0000 0.0000 1.0000 | 5471.07 | 0.06236 0.24258 | True
 1: 0.2856 -0.3545 0.2820 | 602.01 | 0.01736 0.04965 | True
 2: 0.1427 -0.0586 -0.0549 | 319.83 | 0.00806 0.04096 | True
 3: 0.1428 -0.1051 -0.1067 | 311.25 | 0.00748 0.03981 | True
 4: 0.1436 -0.1034 -0.1058 | 311.24 | 0.00749 0.03991 | True
 5: 0.1436 -0.1035 -0.1058 | 311.24 | 0.00749 0.03991 | True
 6: 0.1436 -0.1035 -0.1058 | 311.24 | 0.00749 0.03991 | True
 7: 0.1436 -0.1035 -0.1058 | 311.24 | 0.00749 0.03991 | True
 8: 0.1436 -0.1035 -0.1058 | 311.24 | 0.00749 0.03991 | True
points in main fit: 9; degrees of freedom: 321
fitted M (11 12 21 22), 1e-3 um^2/s: 1.3327 -0.1195 -0.1195 0.8199
fitted D (11 12 21 22), um^2/s: 0.03912 0.00899 0.00277 0.00827
standard errors of D, um^2/s: 0.00149 0.00050 0.00090 0.00048
fitted D, 1e-10 cm^2/s: 3.912 0.899 0.277 0.827
fitted eigenvalues slow fast, um^2/s: 0.00749 0.03991
free four-entry D, um^2/s: 0.03921 0.00872 0.00287 0.00824
chi2 constrained 311.24, free 311.14, with W(AlNi) 10% too weak 311.15
predicted errors at true D, constrained, um^2/s: 0.001515 0.000507 0.000920 0.000489
Monte Carlo errors, 300 refits, um^2/s: 0.001459 0.000503 0.000977 0.000492
predicted errors at true D, free fit, um^2/s: 0.001556 0.001003 0.000968 0.000493
starts reaching the same minimum: 27 of 27; points checked 251; trials refused 0
points checked in Monte Carlo refits: 2087
undamped step in D entries, eigenvalues um^2/s: -0.1263 -0.0205
undamped step in a b c, eigenvalues um^2/s: 0.01733 0.04956
singular values, one couple along eigenvector: 5.39e+01 3.66e+01 3.54e-15
singular values, two couples: 5.50e+01 4.25e+01 3.12e+01
near-singular M (a b c = 0 1 -20): smallest eigenvalue true 2.1e-20, computed 0.0e+00 um^2/s
NEGLECTED EFFECTS, change of slow and fast eigenvalue in %:
composition dependence plus grid error: -0.07 -0.10; largest profile change 0.041 at%, added chi2 2.72
W(AlNi) 10% too weak: -0.53 0.37 ; D um^2/s: 0.04036 0.00833 0.00124 0.00826
interface misplaced by 5 um: 0.91 0.18
probe blur of 1 um standard deviation: 0.036 0.007
furnace 3 K too hot, rough 280 kJ/mol: 4.76 %
molar volume change over Al step, rough slope 0.15: 0.60 %
finished without a failed check
```
